\section*{Steady Temperature of a Multilayer Die from Cosine Modes and Admittances}

\section{Definitions and conventions}

A rectangular die occupies $0<x<L_x$, $0<y<L_y$. Each layer is uniform in $x$ and $y$, with thickness $d$, lateral conductivity $k_l$ and vertical conductivity $k_v$. The conductivities do not depend on temperature, and the side walls pass no heat. Heat enters as a sheet of areal power density $q(x,y)$ at one interface, the source plane, where the temperature is continuous. Other interfaces may have a contact resistance $R$, defined as temperature jump divided by normal flux.

Let $\theta$ be the temperature rise above a reference temperature common to the surroundings above and below. The outer faces lose the flux $h\theta$, with film coefficients $h_{\rm up}\ge0$ and $h_{\rm down}>0$. If both were zero, a source of nonzero total power would have no steady state.

On either side of the source plane, ``near'' and ``far'' mean nearer to and farther from the source. The normal flux $\varphi$ is positive when heat flows away from the source. With $z$ measured away from it, Fourier's law reads $\varphi=-k_v\,\partial\theta/\partial z$.

Insulated side walls require zero normal derivative there, which cosines satisfy. For one mode put
\begin{equation}
\theta(x,y,z)=\theta(z)\cos\frac{m\pi x}{L_x}\cos\frac{n\pi y}{L_y},\qquad
\kappa^2=\Big(\frac{m\pi}{L_x}\Big)^2+\Big(\frac{n\pi}{L_y}\Big)^2 .
\end{equation}
In a source-free layer, $k_l(\partial_x^2+\partial_y^2)\theta+k_v\partial_z^2\theta=0$. The lateral derivatives give $-\kappa^2\theta$, so
\begin{equation}
\theta''=\gamma^2\theta,\qquad \gamma=\kappa\sqrt{k_l/k_v},\qquad c=k_v\gamma .
\end{equation}
The admittance is $Y=\varphi/\theta$, in W/(m$^2$\,K), and $c$ is the characteristic admittance of the layer. Because the layers are laterally uniform, they do not mix modes.

\section{Two layers by hand}

Let $s$ be the distance from a layer's far face back towards the source. Since $s$ increases against the outward direction, $\varphi=+k_v\,d\theta/ds$. The solution with far-face values $\theta_f,\varphi_f$ is
\begin{align}
\theta(s)&=\theta_f\cosh\gamma s+\frac{\varphi_f}{c}\sinh\gamma s,\label{eq:t}\\
\varphi(s)&=\varphi_f\cosh\gamma s+c\,\theta_f\sinh\gamma s .\label{eq:f}
\end{align}

Take one mode and two layers below the source, in dimensionless units. Both layers have $c=1$ and $\gamma d=\ln2$, so that
\[
\cosh\gamma d=\tfrac12(2+\tfrac12)=\tfrac54,\qquad
\sinh\gamma d=\tfrac12(2-\tfrac12)=\tfrac34 .
\]
The outer film has $h=1/3$, the contact between the layers has $R=5/7$, and no heat leaves upwards.

Start at the outer face with an unknown temperature $a$. The flux there is $a/3$. At the near face of the outer layer,
\[
\theta=\tfrac54a+\tfrac34\cdot\tfrac a3=\tfrac32a,\qquad
\varphi=\tfrac54\cdot\tfrac a3+\tfrac34a=\tfrac76a,\qquad Y=\tfrac79 .
\]
The contact passes the same flux and adds a jump $R\varphi=\frac57\cdot\frac76a=\frac56a$. On its source side, $\theta=\frac32a+\frac56a=\frac73a$ and $Y=\frac76/\frac73=\frac12$. Through the inner layer,
\[
\theta=\tfrac54\cdot\tfrac73a+\tfrac34\cdot\tfrac76a=\tfrac{91}{24}a,\qquad
\varphi=\tfrac54\cdot\tfrac76a+\tfrac34\cdot\tfrac73a=\tfrac{77}{24}a,\qquad
Y=\tfrac{11}{13}.
\]
A unit source amplitude fixes $\frac{77}{24}a=1$, hence $a=24/77$. The four face temperatures, from the source outwards, are
\[
\tfrac{13}{11},\quad \tfrac{8}{11}\ \Big|\ \tfrac{36}{77},\quad\tfrac{24}{77},
\]
where the bar marks the contact. The flux is $1$ at the source, $4/11$ on both sides of the contact and $8/77$ at the outer face.

It is continuous across the contact but decreases within each layer. With $z$ outward,
\begin{equation}
\frac{d\varphi}{dz}=-k_v\theta''=-k_l\kappa^2\theta .\label{eq:spread}
\end{equation}
The missing normal flux has moved sideways, from the crests of the cosine to its troughs. For $\kappa=0$ the right side vanishes and the flux is constant. This distinction underlies the conservation test below.

\section{The recursion in general}

Write $t=\tanh\gamma d$ and $Y_f=\varphi_f/\theta_f$. Set $s=d$ in (\ref{eq:t}) and (\ref{eq:f}), take their ratio, and divide numerator and denominator by $\cosh\gamma d$:
\begin{equation}
Y_n=\frac{Y_f\cosh\gamma d+c\sinh\gamma d}{\cosh\gamma d+(Y_f/c)\sinh\gamma d}
=\frac{Y_f+ct}{1+Y_ft/c}.\label{eq:layer}
\end{equation}
If $Y$ is the admittance just beyond a contact, the temperature on its source side is $\theta+R\varphi=\theta(1+RY)$, while the flux is unchanged. Thus
\begin{equation}
Y\longrightarrow\frac{Y}{1+RY}.\label{eq:contact}
\end{equation}
Starting with $Y=h$ at each outer face, these rules give $Y_{\rm up}$ and $Y_{\rm down}$ at the source. Both sides share the temperature $\theta_s$, and their outward fluxes add up to the source amplitude:
\begin{equation}
\theta_s=\frac{q_{mn}}{Y_{\rm up}+Y_{\rm down}} .\label{eq:source}
\end{equation}

The temperatures then follow outwards. Equation (\ref{eq:t}) at $s=d$ gives
\begin{equation}
\frac{\theta_f}{\theta_n}=\frac{1}{\cosh\gamma d+(Y_f/c)\sinh\gamma d}
=\frac{\operatorname{sech}\gamma d}{1+Y_ft/c}.\label{eq:back}
\end{equation}
Crossing a contact outwards divides the temperature by $1+RY$, with $Y$ taken beyond the contact. In the hand example the inner layer gives $\frac45/\frac{13}{10}=\frac8{13}$, and $\frac{13}{11}\cdot\frac8{13}=\frac8{11}$, as before.

Three limits show what the rule contains. As $\kappa\to0$, $ct\to0$ and $t/c\to d/k_v$, so $1/Y_n=1/Y_f+d/k_v$: resistances add in series. For $\gamma d\gg1$, $t\to1$ and $Y_n\to c$: the mode no longer senses what lies beyond the layer. For an isothermal outer face, $h\to\infty$ and $Y_n\to c/t$.

\section{Why the order of operations matters}

Let $A=ct$ and $B=t/c$, so $AB=t^2$. Differentiation of (\ref{eq:layer}) gives
\[
\frac{dY_n}{dY_f}=\frac{(1+BY_f)-B(Y_f+A)}{(1+BY_f)^2}=\frac{1-t^2}{(1+BY_f)^2},
\]
and multiplication by $Y_f/Y_n$ gives
\begin{equation}
\frac{d\ln Y_n}{d\ln Y_f}=\frac{Y_f(1-t^2)}{(Y_f+A)(1+BY_f)} .
\end{equation}
The numerator is not negative. The denominator expands to $Y_f+A+BY_f^2+t^2Y_f$, which is at least $Y_f$. The ratio therefore lies between 0 and 1, and an inherited relative error is not amplified. For a contact the corresponding factor is $1/(1+RY)$, also at most 1. Fresh rounding in $A$ or $B$ enters with factors $A/(Y_f+A)$ and $-BY_f/(1+BY_f)$, neither larger than 1 in size.

Two other arrangements fail for different reasons. Multiplying layer matrices of hyperbolic functions towards the source involves sums of positive terms, but the terms can overflow. Marching temperature and flux away from the source uses
\[
\theta_f=\theta_n\cosh\gamma d-\frac{\varphi_n}{c}\sinh\gamma d ,
\]
which subtracts two growing terms to obtain a decaying one. A relative rounding error $\epsilon$ grows roughly as $e^{\gamma d}$ while the true value falls as $e^{-\gamma d}$, so the relative error becomes about $\epsilon e^{2\gamma d}$. Equation (\ref{eq:back}) avoids both faults when evaluated with $e^{-\gamma d}$:
\[
\operatorname{sech}\gamma d=\frac{2e^{-\gamma d}}{1+e^{-2\gamma d}},\qquad
t=\frac{1-e^{-2\gamma d}}{1+e^{-2\gamma d}} .
\]
For small $\gamma d$ the difference $1-e^{-2\gamma d}$ loses digits if formed by subtraction; a library function for $e^x-1$ (expm1) avoids this. A very steep mode may underflow to zero far from the source, where its contribution is negligible.

\section{From modes to cell averages}

Divide $L_x$ into $N$ cells of width $\Delta$, with source value $q_i$ in cell $i=0,\dots,N-1$. First consider one lateral dimension. The average of a cosine over a cell centred at $x_i=(i+\frac12)\Delta$ is
\[
\frac1\Delta\int_{x_i-\Delta/2}^{x_i+\Delta/2}\cos\frac{\mu\pi x}{L_x}\,dx
=S_\mu\cos\frac{\mu\pi(i+\frac12)}N,\qquad
S_\mu=\frac{\sin(\mu\pi/2N)}{\mu\pi/2N},
\]
with $S_0=1$. The source coefficient is therefore
\[
q_\mu=\frac{\epsilon_\mu}{N}S_\mu\sum_jq_j\cos\frac{\mu\pi(j+\frac12)}N,
\qquad \epsilon_0=1,\quad\epsilon_{\mu>0}=2 .
\]
Averaging the resulting temperature over a cell supplies a second factor $S_\mu$.

The modes $\mu=|m+2Np|$, with integer $p$, look alike at the cell centres:
\[
\cos\frac{(m+2Np)\pi(i+\frac12)}N=(-1)^p\cos\frac{m\pi(i+\frac12)}N ,
\]
because the added phase is $2\pi pi+\pi p$. The sign occurs once in the source sum and once in the temperature, and cancels. Odd multiples of $N$ vanish at all cell centres. Nonzero even multiples have $S_\mu=0$. Every remaining mode belongs to one $m$ from 0 to $N-1$.

In two dimensions the same argument applies to each factor. With $\mu=|m+2N_xp|$ and $\nu=|n+2N_yr|$,
\begin{equation}
K_{mn}=\sum_{p,r}S_\mu^2S_\nu^2\,\frac{\theta_{\mu\nu}}{q_{\mu\nu}},
\qquad T=\mathrm{DCT}^{-1}\big[K\,\mathrm{DCT}(q)\big].\label{eq:dct}
\end{equation}
DCT is the type-II discrete cosine transform, and $\theta_{\mu\nu}/q_{\mu\nu}$ is evaluated at whichever plane is wanted. For a source constant on each cell, truncating the sums over $p$ and $r$ is the sole discretization error in the cell averages.

The calculation has four parts: sweep admittances inwards from both films; apply (\ref{eq:source}); sweep temperatures outwards; sum aliases and transform.

\section{Heat conservation at the interfaces}

To audit a solution, fluxes should be rebuilt from its temperatures without using $Y$. Put $X=\gamma d$. Equation (\ref{eq:t}) gives $\varphi_f=c(\theta_n-\theta_f\cosh X)/\sinh X$. Inserting this into (\ref{eq:f}) and using $\cosh^2X-\sinh^2X=1$ gives
\begin{equation}
\varphi_n=c(\theta_n\coth X-\theta_f\operatorname{csch}X),\quad
\varphi_f=c(\theta_n\operatorname{csch}X-\theta_f\coth X).\label{eq:audit}
\end{equation}
For $\kappa=0$ both become $k_v(\theta_n-\theta_f)/d$. For thin layers, $\coth X=\operatorname{csch}X+\tanh(X/2)$ lets the small difference $\theta_n-\theta_f$ be formed first.

In the hand example $\coth X=5/3$ and $\operatorname{csch}X=4/3$. The inner layer gives
$\varphi_f=\frac{13}{11}\cdot\frac43-\frac8{11}\cdot\frac53=\frac4{11}$, and the outer layer gives
$\varphi_n=\frac{36}{77}\cdot\frac53-\frac{24}{77}\cdot\frac43=\frac4{11}$. The interface balances.

The audit must include the lateral modes. Integrated over the die, every cosine except the constant one vanishes, so total power depends on the zero mode alone. By (\ref{eq:spread}) that power is the same at every plane on one side of the source. A map with wrong lateral modes can still pass this test. The flux balance also says nothing about the jump at a contact. Temperatures computed with a wrong $R$ solve a different stack exactly, so their fluxes balance in every mode. The jump must be compared with $R\varphi$ separately.

\section{A transistor die}

The example uses round parameters in the regime of a radio-frequency gallium nitride (GaN) transistor on silicon carbide (SiC). The die is $512\,\mu$m square. Eight fingers, $128\,\mu$m wide at $32\,\mu$m pitch, each dissipate 5\,W/mm in a strip $0.5\,\mu$m long:
\[
P=8\times0.128\,\mathrm{mm}\times5\,\mathrm{W/mm}=5.12\,\mathrm W,\qquad
q=\frac{5000\,\mathrm{W/m}}{0.5\,\mu\mathrm m}=10\,\mathrm{GW/m^2}.
\]
Below the source lie $1.5\,\mu$m of GaN ($k=150$\,W/(m\,K)), a contact of 20\,m$^2$K/GW, $100\,\mu$m of SiC ($k_l=450$, $k_v=350$), and $25\,\mu$m of die attach ($k=60$). Above lies $0.2\,\mu$m of passivation ($k=2$). The films are $h_{\rm down}=3\times10^5$ and $h_{\rm up}=10$\,W/(m$^2$K), and the surroundings are at 300\,K.

The zero mode can be done by hand. In units of $10^{-6}$\,m$^2$K/W, film, attach, SiC, contact and GaN contribute
\[
3.333+0.417+0.286+0.020+0.010=4.066 .
\]
The mean flux is $5.12\,\mathrm W/(512\,\mu\mathrm m)^2=1.953\times10^7$\,W/m$^2$. Their product is 79.4\,K, the computed mean rise of the source plane. The upward loss is 0.21\,mW, so nearly all the power goes down.

The hottest cell, averaged over $0.5\times8\,\mu$m, rises by 149.8\,K to about 450\,K. This is 29.3\,K/W. The lateral modes thus add 70\,K to the mean. The hottest cell on an outermost finger is 8\,K cooler. Directly below the hottest cell the rises are:
\begin{center}
\begin{tabular}{lc}
Plane & Rise (K)\\
Source & 149.8\\
GaN bottom & 123.3\\
SiC top & 107.9\\
SiC bottom & 81.2\\
Attach bottom & 71.8
\end{tabular}
\end{center}
The drop of 15.4\,K at the contact, divided by $R$, gives 0.77\,GW/m$^2$. This is about one thirteenth of the source flux. The heat has spread sideways within only $1.5\,\mu$m of GaN, helped by the contact resistance, which impedes its direct way down. The total power through GaN, contact, SiC and attach is nevertheless 5.1198\,W in each case. The temperature drops in the table cannot be read as series resistances carrying one common flux.

The finger pitch sets a lateral wavenumber $2\pi/(32\,\mu\mathrm m)=0.196\,\mu\mathrm m^{-1}$. Across the SiC its exponent is $0.196\times100\sqrt{450/350}\approx22$, so that pattern has practically disappeared at the die attach. Variations on the scale of the whole die survive.

\section{What the numerical tests establish}

Equation (\ref{eq:audit}) was applied to 41\,263 of the 65\,536 modes on the base grid. The others were left out because their base temperature per unit source flux falls below $10^{-250}$\,m$^2$K/W, a cut placed well above underflow. The largest relative flux mismatch, including the source plane and outer films, was $5\times10^{-10}$. When the temperatures were deliberately computed with $k_l=350$ in SiC but audited with $k_l=450$, the zero mode still balanced to $6\times10^{-14}$, while in the first lateral mode the flux on the near side of one interface missed that on the far side by 61\% of the latter.

For that first mode and for $\kappa=0.5\,\mu\mathrm m^{-1}$, a 150-digit solution of all layer equations at once agreed with the face temperatures to $4\times10^{-15}$ relative. At the larger $\kappa$ the exponents below the source add up to about 70. The estimate $\epsilon e^{140}$, with $\epsilon\approx2\times10^{-16}$, predicts an outward-marching error near $10^{45}$; the computed relative error was $1.1\times10^{45}$. On the base grid the largest total exponent is 880, above the overflow limit of 710, and the matrix product did overflow.

A three-dimensional finite-volume calculation tested the maps without cosine modes. In dimensionless units its die measured $12\times8$, with a unit source on a $3\times2$ rectangle. One layer above had $(d,k_l,k_v)=(1,1.5,1)$; those below had $(2,2,1)$ and $(3,1,0.6)$, separated by $R=0.4$. The films were 0.1 above and 0.7 below. After extrapolation from grid spacings $1/4$ and $1/6$, the largest difference was 0.24\% of the peak at the source and $3\times10^{-6}$ of the peak at the base. The flux jumps at the rectangle's edges may explain the larger source difference; this was not tested separately. In the transistor, extending the alias sums from $|p|\le3$, $|r|\le2$ to $|p|\le6$, $|r|\le5$ changed the peak by 0.01\%.

\section{Limits of the model}

The parameters do not describe a particular device. The film coefficient stands for an entire package, which in reality spreads heat beyond the die outline. Halving it, with all else fixed, increases the peak rise to 215\,K. The increase of 65\,K is what the zero mode predicts: $1.953\times10^7\times3.333\times10^{-6}=65$\,K. An absolute temperature is therefore no better than the package value supplied.

The conductivities of GaN and SiC fall with temperature in this range, which breaks the linearity used here. As a rough estimate, each semiconductor layer was given one reduced conductivity, evaluated at its mean temperature below the hottest cell, with $k\propto T^{-1.4}$ in GaN and $T^{-1.3}$ in SiC. Iteration gave factors of 0.53 and 0.68 and a peak rise of 195\,K, 45\,K above the constant-$k$ result. The estimate ignores the variation of $k$ within each layer, and its error was not tested.

Fourier's law is also doubtful near a $0.5\,\mu$m source, because some phonons travel comparable distances between collisions. Halving $k$ in the upper $0.5\,\mu$m of GaN increases the peak rise to 171\,K. This measures sensitivity and is not a phonon-transport calculation. In the other direction, replacing the passivation by an unbroken $1\,\mu$m metal film with $k=300$\,W/(m\,K) lowers the peak rise to 128\,K. Real electrodes are patterned and cannot form such a sheet.

Side-wall loss, estimated with a coefficient of 10\,W/(m$^2$K), is 0.2\,mW. A black surface at the peak temperature would radiate with a coefficient of about 12\,W/(m$^2$K), similar to $h_{\rm up}$. Both are negligible beside 5.12\,W. For these parameters, the package and the temperature dependence of $k$ limit the prediction far more than the cosine calculation does. The complete values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Finite-volume source-map difference / peak: 2.38e-03
Finite-volume base-map difference / peak: 2.60e-06
Finite-volume power split, relative difference: 2.3e-12
High-precision face temperature, largest relative error: 4.3e-15
Wavenumber of steep test mode: 0.500 1/um
Outward marching relative error in that mode: 1.1e+45
Largest total layer exponent: 879.8
Logarithm of largest double: 709.8
Modes in base grid: 65536; modes audited: 41263
Largest relative flux residual: 5.3e-10
Fault residual, zero mode: 5.9e-14
Fault residual, first lateral mode: 0.606
Die sides: 512 x 512 um
Grid cell: 0.50 x 8.00 um
Fingers: 8; width 128 um; pitch 32 um
Heated strip length: 0.50 um
Passivation: d=0.2 um, k_lateral=2, k_vertical=2 W/(m K)
GaN: d=1.5 um, k_lateral=150, k_vertical=150 W/(m K)
SiC: d=100.0 um, k_lateral=450, k_vertical=350 W/(m K)
Die attach: d=25.0 um, k_lateral=60, k_vertical=60 W/(m K)
GaN/SiC contact resistance: 20.0 m2 K/GW
Top and base film coefficients: 10.0, 3.0e+05 W/(m2 K)
Sink temperature: 300.0 K
Line power: 5.00 W/mm; total power: 5.12000 W
Peak cell-average rise: 149.78 K; temperature: 449.78 K
Peak thermal resistance: 29.253 K/W
Mean source-plane rise: 79.41 K
Outer-finger peak rise: 141.81 K
Rise below hottest cell, GaN bottom: 123.32 K
Rise below hottest cell, SiC top: 107.89 K
Rise below hottest cell, SiC bottom: 81.21 K
Rise below hottest cell, attach bottom: 71.77 K
Relative peak change with more aliases: 1.04e-04
Power through GaN: 5.11979184 W
Power through SiC: 5.11979184 W
Power through die attach: 5.11979184 W
Power through GaN/SiC contact: 5.11979184 W
Power to base: 5.11979184 W; to top: 0.20816 mW
Source flux: 10.000 GW/m2
Largest GaN/SiC contact flux: 0.7713 GW/m2
Peak rise with k(T), exponents 1.4 and 1.3: 194.62 K
k(T) factors, GaN and SiC: 0.534, 0.677
Peak rise, k halved in top 0.5 um GaN: 171.18 K
Peak rise, 1 um top metal with k=300 W/(m K): 127.82 K
Peak rise, base film coefficient halved: 214.95 K
Side-wall loss estimate: 0.2057 mW
Black-surface radiation coefficient at peak: 12.43 W/(m2 K)
\end{verbatim}
